# Light-cone weight and the Q of gently confined photonic-crystal cavities: a numerical check

```python
"""Why gentle confinement raises the Q of a photonic-crystal cavity.
Result under test: Q = kL^2 * ell / (2 <kz>), where kL = 2 pi / wavelength,
<kz> = integral over |k|<kL of kz |E(k)|^2 / integral over all k of |E(k)|^2,
kz = sqrt(kL^2-k^2), and ell = (integral of eps |E|^2 over x,z) /
(integral of |E|^2 over x on a plane above the slab).
For E = exp(-x^2/(2 sigma^2)) cos(k0 x), k0 = pi/period, D = k0-kL:
Q ~ 2 ell kL^1.5 sigma^2 D^1.5 exp(sigma^2 D^2).
The formula is compared with complex eigenfrequencies of a slab with slots cut through it
(E along y, uniform in y, even in x and z, absorbing outer layers).
All lengths inside the program are in micrometres.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu, eigs, LinearOperator
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import erf, erfc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import c as light_speed

PERIOD, HALF_SLAB, INDEX = 0.320, 0.110, 3.48
EPS_SI = INDEX**2
F_CENTRE, F_MIRROR = 0.15, 0.30
CELLS, PML_X, PML_Z = 30, 40, 24
K0 = np.pi / PERIOD


def light_cone(field, x, weights, k_light):
    """Cone fraction, <kz> and norm of an even field sampled on x >= 0."""
    node, gauss = np.polynomial.legendre.leggauss(160)
    theta = 0.25 * np.pi * (node + 1)
    k = k_light * np.sin(theta)
    kz = k_light * np.cos(theta)
    dk = 0.25 * np.pi * gauss * kz
    spectrum = 2 * (np.cos(np.outer(k, x)) @ (field * weights))
    norm = 2 * np.sum(weights * np.abs(field)**2)
    density = np.abs(spectrum)**2 * dk / np.pi
    return density.sum() / norm, (density * kz).sum() / norm, norm


def model_cone(envelope, reach, k_light, step=0.005):
    x = np.arange(0, reach, step)
    weights = np.full(x.size, step)
    weights[0] = step / 2
    return light_cone(envelope(x) * np.cos(K0 * x), x, weights, k_light)


def minus_second_derivative(n, h, n_pml=0, strength=0.0, left="N", right="D"):
    """Cell-centred -d2/dx2 with complex stretching in the last n_pml cells."""
    def stretch(position):
        if n_pml == 0:
            return np.ones(position.size)
        depth = np.clip((position - (n - n_pml)) / n_pml, 0, 1)
        return 1 + 1j * strength * depth**2
    coupling = 1 / (stretch(np.arange(n + 1.0)) * h**2)
    coupling[0] *= 2 if left == "D" else 0
    coupling[-1] *= 2 if right == "D" else 0
    off = -coupling[1:-1]
    matrix = sp.diags([off, coupling[:-1] + coupling[1:], off], [-1, 0, 1])
    return sp.diags(1 / stretch(np.arange(n) + 0.5)) @ matrix


def silicon_share(fractions, n_x, hx, n_z, slab_px):
    edge = np.arange(n_x + 1) * hx
    slot = np.zeros(n_x)
    for j, f in enumerate(fractions):
        low = np.maximum(edge[:-1], (j - f / 2) * PERIOD)
        high = np.minimum(edge[1:], (j + f / 2) * PERIOD)
        slot += np.clip(high - low, 0, None) / hx
    share = np.zeros((n_x, n_z))
    share[:, :slab_px] = (1 - slot)[:, None]
    return share


def band_edge(fraction, left, right):
    """Squared wavenumber of a zone-edge guided mode from half a unit cell."""
    n_x, n_z, hx, hz = 8, 45, PERIOD / 16, HALF_SLAB / 5
    eps = 1 + (EPS_SI - 1) * silicon_share([fraction], n_x, hx, n_z, 5)
    op = sp.kron(minus_second_derivative(n_x, hx, left=left, right=right),
                 sp.eye(n_z)) + sp.kron(
        sp.eye(n_x), minus_second_derivative(n_z, hz))
    scale = 1 / np.sqrt(eps.ravel())
    dense = op.toarray().real * scale[:, None] * scale[None, :]
    return eigh(dense, eigvals_only=True, subset_by_index=[0, 0])[0]


def solve_cavity(fractions, shift, count=6, per_cell=16, slab_px=5,
                 eps_si=EPS_SI):
    hx, hz = PERIOD / per_cell, HALF_SLAB / slab_px
    n_x = CELLS * per_cell
    n_z = slab_px + int(round(0.66 / hz)) + PML_Z
    share = silicon_share(fractions, n_x, hx, n_z, slab_px)
    eps = (1 + (eps_si - 1) * share).ravel()
    op = (sp.kron(minus_second_derivative(n_x, hx, PML_X, 8.0), sp.eye(n_z))
          + sp.kron(sp.eye(n_x),
                    minus_second_derivative(n_z, hz, PML_Z, 16.0)))
    op = op.tocsc().astype(complex)
    lu = splu((op - shift * sp.diags(eps)).tocsc(),
              permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.01,
              options=dict(SymmetricMode=True))
    x = (np.arange(n_x) + 0.5) * hx
    trial = np.zeros((n_x, n_z), complex)
    trial[:, :slab_px] = (np.exp(-x**2 / (2 * (2.5 * PERIOD)**2))
                          * np.cos(K0 * x))[:, None]
    trial = trial.ravel()
    inverse = LinearOperator(op.shape, matvec=lambda v: lu.solve(
        eps * np.ravel(v)), dtype=complex)
    mu, vectors = eigs(inverse, k=count, which="LM", v0=trial,
                       ncv=max(12, 3 * count))
    score = [abs(np.sum(trial * eps * v))**2 / np.sum(abs(eps) * abs(v)**2)
             for v in vectors.T]
    best = int(np.argmax(score))
    value, mode = shift + 1 / mu[best], vectors[:, best]
    residual = np.linalg.norm(op @ mode - value * eps * mode)
    assert residual < 1e-7 * np.linalg.norm(value * eps * mode)
    k = np.sqrt(value)
    assert k.imag < 0
    inside = slice(0, n_x - PML_X)
    field = mode.reshape(n_x, n_z)[inside, :n_z - PML_Z]
    eps_in = eps.real.reshape(n_x, n_z)[inside, :n_z - PML_Z]
    energy = 4 * hx * hz * np.sum(eps_in * abs(field)**2)
    silicon = 4 * hx * hz * np.sum(share[inside, :n_z - PML_Z]
                                   * EPS_SI * abs(field)**2)
    x = x[inside]
    result = dict(value=value, k=k.real, wavelength=2 * np.pi / k.real,
                  Q=-k.real / (2 * k.imag), silicon=silicon / energy)
    cone_q = []
    for row in (slab_px, slab_px + 10):
        fraction, mean_kz, norm = light_cone(
            field[:, row], x, np.full(x.size, hx), k.real)
        cone_q.append(k.real**2 * energy / norm / (2 * mean_kz))
        if row == slab_px:
            result.update(cone=fraction, ell=energy / norm)
    plane = field[:, slab_px]
    rms = np.sqrt(np.sum(x**2 * abs(plane)**2) / np.sum(abs(plane)**2))
    ideal = np.exp(-x**2 / (4 * rms**2)) * np.cos(K0 * x)
    overlap = abs(ideal @ plane)**2 / (np.sum(ideal**2)
                                       * np.sum(abs(plane)**2))
    result.update(cone_q=cone_q, rms=rms, overlap=overlap)
    return result


def tapered(width):
    j = np.arange(CELLS + 1)
    return F_MIRROR - (F_MIRROR - F_CENTRE) * np.exp(-(j / width)**2)


# ---------- full-wave cavities ----------
air_centre = band_edge(F_CENTRE, "N", "D")
air_mirror = band_edge(F_MIRROR, "N", "D")
diel_mirror = band_edge(F_MIRROR, "D", "N")
target = 0.7 * air_centre + 0.3 * air_mirror
gentle = solve_cavity(tapered(3.0), target)
sharper = solve_cavity(tapered(1.5), target)
for half_cells in range(2, 7):
    profile = np.where(np.arange(CELLS + 1) <= half_cells,
                       F_CENTRE, F_MIRROR)
    abrupt = solve_cavity(profile, target)
    if abrupt["rms"] >= gentle["rms"]:
        break
assert abrupt["rms"] >= gentle["rms"]
assert diel_mirror < air_centre < gentle["value"].real < air_mirror
for cavity in (gentle, sharper, abrupt):
    for q_fourier in cavity["cone_q"]:
        # finite window, grid and residual reflection of the absorber
        assert abs(q_fourier / cavity["Q"] - 1) < 0.10
assert gentle["Q"] > 10 * abrupt["Q"] and gentle["Q"] > sharper["Q"]
assert gentle["cone"] < abrupt["cone"]
assert gentle["overlap"] > 0.90

# ---------- sizes of neglected effects ----------
near = gentle["value"].real * 1.001
rng = np.random.default_rng(7)
disordered = [solve_cavity(tapered(3.0) + rng.normal(
    0, 0.001 / PERIOD, CELLS + 1), near, count=1)["Q"] for _ in range(2)]
loss_per_um = np.log(10) / 10 * 1e-4          # 1 dB/cm
kappa = loss_per_um * gentle["wavelength"] / (4 * np.pi)
lossy = solve_cavity(tapered(3.0), near, count=1,
                     eps_si=(INDEX + 1j * kappa)**2)
q_absorb = 1 / (1 / lossy["Q"] - 1 / gentle["Q"])
q_absorb_formula = INDEX / (2 * kappa * gentle["silicon"])
assert abs(q_absorb / q_absorb_formula - 1) < 0.03
coarse = solve_cavity(tapered(3.0), target, per_cell=10, slab_px=4)
assert abs(coarse["wavelength"] / gentle["wavelength"] - 1) < 0.05
thermo_optic = 1.8e-4                          # per kelvin, rough value
thermal_shift = (gentle["wavelength"] * gentle["silicon"]
                 * thermo_optic / INDEX)

# ---------- ideal envelopes ----------
KL, ELL = gentle["k"], gentle["ell"]
DELTA = K0 - KL


def quality(mean_kz):
    return KL**2 * ELL / (2 * mean_kz)


def gaussian_cone(sigma):
    return model_cone(lambda x: np.exp(-x**2 / (2 * sigma**2)),
                      12 * sigma, KL)


def exponential_cone(length):
    return model_cone(lambda x: np.exp(-x / length), 30 * length, KL)


def gaussian_fraction(sigma):
    cross = np.exp(-(sigma * K0)**2)
    lobes = 0.5 * (erfc(sigma * DELTA) - erfc(sigma * (K0 + KL)))
    return (lobes + cross * erf(sigma * KL)) / (1 + cross)


def gaussian_q_asymptotic(sigma):
    return (2 * ELL * KL**1.5 * sigma**2 * DELTA**1.5
            * np.exp((sigma * DELTA)**2))


table = []
for sigma in (0.25, 0.50, 0.75, 1.00):
    fraction, mean_kz, _ = gaussian_cone(sigma)
    assert abs(fraction / gaussian_fraction(sigma) - 1) < 1e-4
    table.append((sigma, fraction, quality(mean_kz),
                  gaussian_q_asymptotic(sigma)))
assert abs(table[3][3] / table[3][2] - 1) < 0.07
assert (abs(table[3][3] / table[3][2] - 1)
        < abs(table[1][3] / table[1][2] - 1) < 0.25)

exp_same_rms = exponential_cone(0.5)
exp_same_peak = exponential_cone(0.5 * np.sqrt(np.pi))


def exponential_density(k, length):
    amplitude = sum(1 / length / (length**-2 + (k + sign * K0)**2)
                    for sign in (-1, 1))
    return amplitude**2


exp_closed = quad(exponential_density, -KL, KL, args=(0.5,))[0] / (
    2 * np.pi * exp_same_rms[2])
assert abs(exp_same_rms[0] / exp_closed - 1) < 3e-3
assert table[1][2] > 10 * quality(exp_same_peak[1])
growth = exponential_cone(1.0)[1] / exponential_cone(2.0)[1]
assert abs(growth / 8 - 1) < 0.10


def gaussian_tail(s):
    return quad(lambda u: np.exp(-u * u), s, np.inf)[0] / np.sqrt(np.pi)


def exponential_tail(s):
    return quad(lambda u: (1 + u * u)**-2, s, np.inf)[0] * 2 / np.pi


assert gaussian_tail(0.5) > exponential_tail(0.5)
assert gaussian_tail(1.5) < exponential_tail(1.5)
crossover = brentq(lambda s: gaussian_tail(s) - exponential_tail(s), 0.5, 1.5)

band_q = 0.98 * DELTA / 4
x_line = np.arange(0, 60, 0.005)
band_envelope = np.sinc(band_q * x_line / np.pi)**4
band_sigma = np.sqrt(2 * np.sum(x_line**2 * band_envelope**2)
                     / np.sum(band_envelope**2))
band_fraction = model_cone(lambda x: np.sinc(band_q * x / np.pi)**4, 60, KL)[0]
assert band_fraction < 1e-12 < gaussian_fraction(band_sigma)

grid = np.linspace(-4, 4, 2001)
dx = grid[1] - grid[0]
level, ground = eigh_tridiagonal(2 / dx**2 + grid**2 / 0.5**4,
                                 np.full(2000, -1 / dx**2), select="i",
                                 select_range=(0, 0))
gauss_ref = np.exp(-grid**2 / (2 * 0.5**2))
ground_overlap = abs(ground[:, 0] @ gauss_ref)**2 / np.sum(gauss_ref**2)
assert abs(level[0] * 0.5**2 - 1) < 1e-4 and ground_overlap > 1 - 1e-6

# ---------- output ----------
print(f"period {PERIOD*1e3:.0f} nm, slab {2e3*HALF_SLAB:.0f} nm, "
      f"index {INDEX:.2f}")
print(f"slot width centre {F_CENTRE*PERIOD*1e3:.0f} nm, "
      f"mirror {F_MIRROR*PERIOD*1e3:.0f} nm")
for label, edge in (("centre air-band edge", air_centre),
                    ("mirror air-band edge", air_mirror),
                    ("mirror dielectric-band edge", diel_mirror)):
    print(f"{label}: {2e3*np.pi/np.sqrt(edge):.1f} nm")
print(f"abrupt well: central slot plus {half_cells} slots on each side")
for label, cav in (("gentle s=3", gentle), ("sharper s=1.5", sharper),
                   ("abrupt", abrupt)):
    print(f"{label}: wavelength {cav['wavelength']*1e3:.1f} nm, "
          f"rms width {cav['rms']*1e3:.0f} nm")
    print(f"  Q eigenfrequency {cav['Q']:.4g}, Q light cone "
          f"{cav['cone_q'][0]:.4g} and {cav['cone_q'][1]:.4g} (two planes)")
    print(f"  cone fraction {cav['cone']:.3e}, "
          f"overlap with Gaussian*cos {cav['overlap']:.4f}")
print(f"Q ratio gentle/abrupt: {gentle['Q']/abrupt['Q']:.4g}")
print(f"gentle frequency: {light_speed/gentle['wavelength']*1e-6:.2f} THz")
print(f"k0 {K0:.4f}, kL {KL:.4f}, D {DELTA:.4f} rad/um")
print(f"energy length ell: {ELL:.3f} um")
for sigma, fraction, q_number, q_asym in table:
    print(f"ideal Gaussian sigma {sigma*1e3:.0f} nm: sigma*D "
          f"{sigma*DELTA:.3f}, cone fraction {fraction:.3e}, "
          f"Q {q_number:.4g}, asymptotic Q {q_asym:.4g}")
print(f"exponential L=500 nm (equal rms): cone fraction "
      f"{exp_same_rms[0]:.3e}, Q {quality(exp_same_rms[1]):.4g}")
print(f"exponential L={500*np.sqrt(np.pi):.0f} nm (equal peak length): "
      f"cone fraction {exp_same_peak[0]:.3e}, "
      f"Q {quality(exp_same_peak[1]):.4g}")
print(f"exponential, Q gain for L 1000 to 2000 nm: {growth:.3f}")
print(f"isolated-lobe crossover sigma*D: {crossover:.4f}")
print(f"band-limited sinc^4: equivalent sigma {band_sigma*1e3:.0f} nm, "
      f"numerical cone fraction {band_fraction:.1e}")
print(f"Gaussian of that width: cone fraction "
      f"{gaussian_fraction(band_sigma):.3e}")
own_sigma = np.sqrt(2) * gentle["rms"]
print(f"ideal Gaussian at gentle cavity's sigma {own_sigma*1e3:.0f} nm: "
      f"Q {quality(gaussian_cone(own_sigma)[1]):.3g}")
print(f"harmonic envelope: ground-state overlap {ground_overlap:.8f}")
print(f"Q with 1 nm rms slot errors, two samples: "
      f"{disordered[0]:.4g}, {disordered[1]:.4g}")
print(f"absorption-limited Q at 1 dB/cm: {q_absorb:.4g} "
      f"(perturbation formula {q_absorb_formula:.4g})")
print(f"total Q with that absorption: {lossy['Q']:.4g}")
print(f"electric energy in silicon: {gentle['silicon']:.4f}")
print(f"thermal shift: {thermal_shift*1e6:.1f} pm/K; lossy linewidth: "
      f"{lossy['wavelength']/lossy['Q']*1e6:.3f} pm")
print(f"coarser grid: wavelength {coarse['wavelength']*1e3:.1f} nm, "
      f"Q {coarse['Q']:.4g}")
print("done: every assertion held")
```

It prints:

```
period 320 nm, slab 220 nm, index 3.48
slot width centre 48 nm, mirror 96 nm
centre air-band edge: 1518.6 nm
mirror air-band edge: 1298.9 nm
mirror dielectric-band edge: 1711.9 nm
abrupt well: central slot plus 3 slots on each side
gentle s=3: wavelength 1435.7 nm, rms width 615 nm
  Q eigenfrequency 3.218e+06, Q light cone 3.223e+06 and 3.224e+06 (two planes)
  cone fraction 7.856e-06, overlap with Gaussian*cos 0.9210
sharper s=1.5: wavelength 1390.5 nm, rms width 539 nm
  Q eigenfrequency 4.012e+04, Q light cone 4.014e+04 and 4.014e+04 (two planes)
  cone fraction 4.619e-04, overlap with Gaussian*cos 0.9163
abrupt: wavelength 1471.8 nm, rms width 694 nm
  Q eigenfrequency 2.204e+04, Q light cone 2.203e+04 and 2.203e+04 (two planes)
  cone fraction 5.973e-04, overlap with Gaussian*cos 0.9083
Q ratio gentle/abrupt: 146
gentle frequency: 208.81 THz
k0 9.8175, kL 4.3763, D 5.4412 rad/um
energy length ell: 4.848 um
ideal Gaussian sigma 250 nm: sigma*D 1.360, cone fraction 2.925e-02, Q 613.1, asymptotic Q 448
ideal Gaussian sigma 500 nm: sigma*D 2.721, cone fraction 5.966e-05, Q 5.289e+05, asymptotic Q 4.616e+05
ideal Gaussian sigma 750 nm: sigma*D 4.081, cone fraction 3.934e-09, Q 1.156e+10, asymptotic Q 1.083e+10
ideal Gaussian sigma 1000 nm: sigma*D 5.441, cone fraction 7.074e-15, Q 8.438e+15, asymptotic Q 8.124e+15
exponential L=500 nm (equal rms): cone fraction 1.298e-02, Q 1159
exponential L=886 nm (equal peak length): cone fraction 2.628e-03, Q 5786
exponential, Q gain for L 1000 to 2000 nm: 7.752
isolated-lobe crossover sigma*D: 0.7836
band-limited sinc^4: equivalent sigma 624 nm, numerical cone fraction 5.7e-17
Gaussian of that width: cone fraction 7.822e-07
ideal Gaussian at gentle cavity's sigma 870 nm: Q 4.72e+12
harmonic envelope: ground-state overlap 1.00000000
Q with 1 nm rms slot errors, two samples: 1.952e+06, 6.934e+06
absorption-limited Q at 1 dB/cm: 7.006e+05 (perturbation formula 7.006e+05)
total Q with that absorption: 5.754e+05
electric energy in silicon: 0.9440
thermal shift: 70.1 pm/K; lossy linewidth: 2.495 pm
coarser grid: wavelength 1441.4 nm, Q 6.456e+06
done: every assertion held
```
